# Capillary Pressure and Fin Collapse When Isopropanol Replaces Water: verification in Python

```python
"""Capillary pressure in a slit when water is replaced by isopropanol (IPA).

Result under test: P = 2*gamma*cos(theta)/d, so the pressure ratio is
(gamma2/gamma1)*(cos(theta2)/cos(theta1)), not gamma2/gamma1.
Two elastic walls wet between and dry outside lose equilibrium when
2*sqrt(a*gamma*cos(theta)) + b*gamma*sin(theta) = d/2,
a = 3 H^4/(2 E w^3), b = 4 H^3/(E w^3).
gamma: surface tension; theta: receding contact angle; d: gap;
H, w: wall height and width; E: plane-strain modulus.
Coherent units: nm, mN/m, MPa (1 mN/m divided by 1 nm is 1 MPa).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar

EV = constants.e / 1e-21             # one eV in MPa nm^3
MPA_TO_EV_A3 = 1e6 * 1e-30 / constants.e

# Rough round inputs: dispersive and polar parts in mN/m
water, ipa, solid = (22.0, 50.0), (18.0, 3.0), (40.0, 7.0)
gap, width, modulus = 20.0, 10.0, 170e3
film_constant_ev = 0.3


def adhesion(liquid, surface):
    return 2 * sum(np.sqrt(l * s) for l, s in zip(liquid, surface))


def contact_angle(liquid, surface):
    cosine = adhesion(liquid, surface) / sum(liquid) - 1
    return np.arccos(min(1.0, cosine))


def pressure(gamma, theta):
    return 2 * gamma * np.cos(theta) / gap


gw, gi = sum(water), sum(ipa)
tw, ti = contact_angle(water, solid), contact_angle(ipa, solid)
pw, pi_ = pressure(gw, tw), pressure(gi, ti)
r = gi / gw
ratio = pi_ / pw
lost = (ratio - r) / (1 - r)


# Meniscus of half-gap 1: minimise energy at fixed liquid volume.
def meniscus(wetting_over_gamma, cells=40):
    dx = 1 / cells
    weights = np.full(cells + 1, dx)
    weights[[0, -1]] /= 2

    def energy(y):
        dy = np.diff(y)
        length = np.hypot(dx, dy)
        value = length.sum() - wetting_over_gamma * (y[-1] - weights @ y)
        grad = wetting_over_gamma * weights
        grad[1:] += dy / length
        grad[:-1] -= dy / length
        grad[-1] -= wetting_over_gamma
        return value, grad

    y = minimize(energy, np.zeros(cells + 1), jac=True, method="BFGS",
                 options={"gtol": 1e-9, "maxiter": 2000}).x
    sine = np.diff(y) / np.hypot(dx, np.diff(y))
    curvature = (sine[-1] - sine[0]) / (1 - dx)
    return curvature, sine[-1] + curvature * dx / 2


for wet in (np.cos(tw), 0.8):
    curvature, wall_cosine = meniscus(wet)
    assert abs(curvature - wet) < 1e-4
    assert abs(wall_cosine - wet) < 1e-4


# Force from the free energy of a two-meniscus bridge at fixed volume.
def bridge_force(gamma, theta, separation, height):
    alpha = np.pi / 2 - theta

    def cap(g):
        radius = g / (2 * np.cos(theta))
        return radius**2 * (alpha - np.sin(alpha) * np.cos(alpha))

    area = separation * height - 2 * cap(separation)

    def energy(g):
        arc = g * alpha / np.cos(theta)
        contact_height = (area + 2 * cap(g)) / g
        return 2 * gamma * (arc - np.cos(theta) * contact_height)

    step = 1e-3
    return (energy(separation + step) - energy(separation - step)) / (2 * step)


for theta in (tw, 0.5):
    expected = pressure(gw, theta) * 100 + 2 * gw * np.sin(theta)
    assert abs(bridge_force(gw, theta, gap, 100.0) / expected - 1) < 1e-6

# Threshold water angles, found from the pressures themselves.
def lost_share(theta):
    result = pressure(gi, ti) / pressure(gw, theta)
    return (result - r) / (1 - r)


half_angle = brentq(lambda t: lost_share(t) - 0.5, 0, 1.5)
parity_angle = brentq(lambda t: lost_share(t) - 1, 0, 1.5)
assert abs(np.cos(half_angle) - 2 * r / (1 + r)) < 1e-9
assert abs(np.cos(parity_angle) - r) < 1e-9
assert 0.5 < lost < 1 and abs(lost_share(0.0)) < 1e-12

# Dispersive liquids: the wetting tension peaks at the solid's energy.
trial = np.linspace(5, 150, 2901)
tensions = [g * np.cos(contact_angle((g, 0), (40.0, 0))) for g in trial]
peak_gamma = trial[np.argmax(tensions)]
assert abs(peak_gamma - 40.0) < 0.06

# Casimir-Polder test of the geometric mean, atomic units.
def dispersion(w1, w2):
    return quad(lambda x: w1**2 * w2**2 / ((w1**2 + x*x) * (w2**2 + x*x)),
                0, np.inf)[0]


f1, f2 = 0.4, 0.6
mean_ratio = dispersion(f1, f2) / np.sqrt(dispersion(f1, f1)
                                           * dispersion(f2, f2))
assert abs(mean_ratio - 2 * np.sqrt(f1 * f2) / (f1 + f2)) < 1e-7

# Rotation of an elastic half-space under a linear root traction.
def root_inner(x):
    def f(s):
        return s * np.log(abs(x - s))
    return quad(f, -0.5, x)[0] + quad(f, x, 0.5)[0]


root_integral = quad(lambda x: x * root_inner(x), -0.5, 0.5,
                     epsabs=1e-8)[0]
root_factor = -2 / np.pi * 144 * root_integral
assert abs(root_factor - 18 / np.pi) < 1e-4


def beam_response(height, p, line_force, root=0.0):
    bending = modulus * width**3 / 12
    moment = p * height**2 / 2 + line_force * height
    foot = root * moment / (modulus * width**2)
    deflection = (p * height**4 / 8 + line_force * height**3 / 3) / bending
    slope = (p * height**3 / 6 + line_force * height**2 / 2) / bending
    return deflection + foot * height, slope + foot


z = np.linspace(0, 100, 20001)
moment = 2.0 * (100 - z)**2 / 2 + 50.0 * (100 - z)
slope_num = cumulative_trapezoid(moment / (modulus * width**3 / 12), z,
                                 initial=0)
tip_num = np.trapezoid(slope_num, z) if hasattr(np, "trapezoid") \
    else np.trapz(slope_num, z)
tip, slope = beam_response(100, 2.0, 50.0)
assert abs(tip / tip_num - 1) < 1e-6
assert abs(slope / slope_num[-1] - 1) < 1e-6


def critical_height(gamma, theta, line=True, stiffness=modulus):
    def excess(h):
        a = 1.5 * h**4 / (stiffness * width**3)
        b = 4 * h**3 / (stiffness * width**3)
        return (2 * np.sqrt(a * gamma * np.cos(theta))
                + line * b * gamma * np.sin(theta) - gap / 2)
    return brentq(excess, 1, 1000)


def collapses(height, gamma, theta, line, tilt, root):
    deflection = slope = 0.0
    for _ in range(5000):
        opening = gap - 2 * deflection
        if opening <= 0:
            return True
        angle = theta - slope * tilt
        p = 2 * gamma * np.cos(angle) / opening
        force = line * gamma * np.sin(angle)
        new, slope = beam_response(height, p, force, root)
        if abs(new - deflection) < 1e-11:
            return False
        deflection = new
    return False


def iterated_height(gamma, theta, line=1, tilt=0, root=0.0):
    low, high = 30.0, 200.0
    for _ in range(24):
        middle = (low + high) / 2
        if collapses(middle, gamma, theta, line, tilt, root):
            high = middle
        else:
            low = middle
    return (low + high) / 2


liquids = [("water", gw, tw), ("IPA", gi, ti)]
heights = {}
for name, gamma, theta in liquids:
    simple = critical_height(gamma, theta, line=False)
    with_line = critical_height(gamma, theta)
    closed = (modulus * width**3 * gap**2
              / (24 * gamma * np.cos(theta)))**0.25
    assert abs(iterated_height(gamma, theta, line=0) / closed - 1) < 1e-4
    assert abs(simple / closed - 1) < 1e-9
    assert abs(iterated_height(gamma, theta) / with_line - 1) < 1e-4
    heights[name] = [simple, with_line,
                     iterated_height(gamma, theta, tilt=1),
                     iterated_height(gamma, theta, tilt=1, root=root_factor)]
gains = [i / w for i, w in zip(heights["IPA"], heights["water"])]
naive_gain = r**-0.25
assert 1 < gains[0] < gains[1] < gains[2] < naive_gain

# Van der Waals wetting film of IPA narrows the slit.
film_constant = film_constant_ev * EV
film = brentq(lambda t: film_constant / (6 * np.pi * t**3)
              - 2 * gi / (gap - 3 * t), 0.1, gap / 3 - 1e-3)
film_pressure = 2 * gi / (gap - 3 * film)


def profile(s, state):
    h, angle = state
    disjoining = film_constant / (6 * np.pi * h**3)
    return [np.sin(angle), (film_pressure - disjoining) / gi]


def vertical(s, state):
    return state[1] - np.pi / 2


vertical.terminal = True
start = 1e-4 * film
growth = np.sqrt(3 * film_pressure / (film * gi))
shape = solve_ivp(profile, (0, 300), [film + start, growth * start],
                  events=vertical, rtol=1e-9, atol=1e-11)
assert len(shape.t_events[0]) == 1
assert abs(2 * shape.y[0, -1] / gap - 1) < 2e-3

# Homogeneous cavitation barrier; atmospheric support is ignored.
barriers = []
for gamma, p in ((gw, pw), (gi, pi_)):
    best = minimize_scalar(lambda x: -(4*np.pi*x*x*gamma - 4*np.pi*x**3*p/3),
                           bounds=(0, 3 * gamma / p), method="bounded")
    formula = 16 * np.pi * gamma**3 / (3 * p**2)
    assert abs(-best.fun / formula - 1) < 1e-6
    barriers.append(formula / EV)

print(f"water tension parts: {water[0]:.0f} + {water[1]:.0f} mN/m")
print(f"IPA tension parts: {ipa[0]:.0f} + {ipa[1]:.0f} mN/m")
print(f"solid energy parts: {solid[0]:.0f} + {solid[1]:.0f} mN/m")
print(f"gap, fin width: {gap:.0f}, {width:.0f} nm")
print(f"plane-strain modulus: {modulus/1000:.0f} GPa")
for name, gamma, theta, liquid, p in (("water", gw, tw, water, pw),
                                      ("IPA", gi, ti, ipa, pi_)):
    print(f"{name} surface tension: {gamma:.1f} mN/m")
    print(f"{name} work of adhesion (rule): {adhesion(liquid, solid):.2f} mN/m")
    print(f"{name} contact angle: {np.degrees(theta):.1f} deg")
    print(f"{name} cosine: {np.cos(theta):.4f}")
    print(f"{name} wetting tension: {gamma*np.cos(theta):.2f} mN/m")
    print(f"{name} pressure: {p:.3f} MPa = {p*MPA_TO_EV_A3:.3e} eV/A^3")
print(f"surface-tension ratio IPA/water: {r:.3f}")
print(f"pressure ratio IPA/water: {ratio:.3f}")
print(f"share of expected benefit lost: {100*lost:.1f} %")
print(f"half-loss water angle: {np.degrees(half_angle):.1f} deg")
print(f"equal-pressure water angle: {np.degrees(parity_angle):.1f} deg")
for degree in (0, 30, 60, 80):
    theta = np.radians(degree)
    print(f"water angle {degree} deg: pressure ratio "
          f"{pi_/pressure(gw, theta):.3f}, lost {100*lost_share(theta):.1f} %")
print(f"dispersive peak, solid 40 mN/m: {peak_gamma:.1f} mN/m")
print(f"oscillator frequencies: {f1}, {f2} hartree")
print(f"dispersion / geometric mean: {mean_ratio:.4f}")
print(f"naive critical-height gain: {naive_gain:.3f}")
labels = ("pressure only", "+ line force", "+ wall tilt", "+ elastic foot")
for label, hw, hi, gain in zip(labels, heights["water"], heights["IPA"], gains):
    print(f"H_c {label}: water {hw:.1f}, IPA {hi:.1f} nm; gain {gain:.3f}")
print(f"elastic-foot factor: {root_factor:.3f}")
print(f"IPA film constant: {film_constant_ev:.1f} eV")
print(f"IPA film thickness: {film:.2f} nm")
print(f"IPA pressure with film: {film_pressure:.3f} MPa")
print(f"pressure ratio with film: {film_pressure/pw:.3f}")
for name, gamma, theta in liquids:
    pinned = min(critical_height(gamma, angle)
                 for angle in np.linspace(theta, np.pi/2 - 1e-6, 181))
    soft = critical_height(gamma, theta, stiffness=140e3)
    print(f"{name} H_c with edge pinning: {pinned:.1f} nm")
    print(f"{name} H_c at modulus 140 GPa: {soft:.1f} nm")
warm_water, warm_ipa = 65.0, 18.0
warm_ratio = warm_ipa * np.cos(ti) / (warm_water * np.cos(tw))
print(f"warm tensions, water/IPA: {warm_water:.0f}/{warm_ipa:.0f} mN/m")
print(f"warm pressure ratio, same angles: {warm_ratio:.3f}")
print(f"cavitation barriers, water/IPA: {barriers[0]:.0f}/{barriers[1]:.0f} eV")
print(f"thermal energy at 298 K: {constants.k*298/constants.e:.4f} eV")
print("done: every assertion held")
```

Printed output:

```
water tension parts: 22 + 50 mN/m
IPA tension parts: 18 + 3 mN/m
solid energy parts: 40 + 7 mN/m
gap, fin width: 20, 10 nm
plane-strain modulus: 170 GPa
water surface tension: 72.0 mN/m
water work of adhesion (rule): 96.75 mN/m
water contact angle: 69.9 deg
water cosine: 0.3437
water wetting tension: 24.75 mN/m
water pressure: 2.475 MPa = 1.545e-05 eV/A^3
IPA surface tension: 21.0 mN/m
IPA work of adhesion (rule): 62.83 mN/m
IPA contact angle: 0.0 deg
IPA cosine: 1.0000
IPA wetting tension: 21.00 mN/m
IPA pressure: 2.100 MPa = 1.311e-05 eV/A^3
surface-tension ratio IPA/water: 0.292
pressure ratio IPA/water: 0.849
share of expected benefit lost: 78.6 %
half-loss water angle: 63.2 deg
equal-pressure water angle: 73.0 deg
water angle 0 deg: pressure ratio 0.292, lost 0.0 %
water angle 30 deg: pressure ratio 0.337, lost 6.4 %
water angle 60 deg: pressure ratio 0.583, lost 41.2 %
water angle 80 deg: pressure ratio 1.680, lost 195.9 %
dispersive peak, solid 40 mN/m: 40.0 mN/m
oscillator frequencies: 0.4, 0.6 hartree
dispersion / geometric mean: 0.9798
naive critical-height gain: 1.361
H_c pressure only: water 103.4, IPA 107.8 nm; gain 1.042
H_c + line force: water 95.9, IPA 107.8 nm; gain 1.124
H_c + wall tilt: water 92.3, IPA 108.0 nm; gain 1.170
H_c + elastic foot: water 87.9, IPA 103.6 nm; gain 1.179
elastic-foot factor: 5.730
IPA film constant: 0.3 eV
IPA film thickness: 1.01 nm
IPA pressure with film: 2.475 MPa
pressure ratio with film: 1.000
water H_c with edge pinning: 95.9 nm
water H_c at modulus 140 GPa: 91.1 nm
IPA H_c with edge pinning: 107.6 nm
IPA H_c at modulus 140 GPa: 102.7 nm
warm tensions, water/IPA: 65/18 mN/m
warm pressure ratio, same angles: 0.806
cavitation barriers, water/IPA: 6374/220 eV
thermal energy at 298 K: 0.0257 eV
done: every assertion held
```
